# Effect of a Tunnelling Mass Error on Transmission and SiC Contact Conductance

## Problem

An electron tunnels through an opaque barrier. With the true effective mass $m$, the WKB transmission is $T=e^{-S}$ with $S=12$. A calculation uses a mass ten percent too large and leaves the barrier and the electron energy unchanged.

(a) By what factor is the predicted transmission wrong, and in which direction?

(b) How does the answer change if the number 12 is defined differently, and how well must the mass be known to obtain $T$ within ten percent?

(c) A heavily doped n-type 4H-SiC contact has a barrier of 1.0 eV and a tunnelling mass of 0.33 electron masses. Which doping gives $S=12$ in the simplest depletion model? How far does the answer to (a) survive when the barrier is described better, and does it apply to the contact conductance?

The algebra uses atomic units, in which $\hbar$, the electron mass and the elementary charge are 1. Masses are then in electron masses.

## Solution

### (a) The transmission factor

Inside the barrier the potential energy $V(x)$ exceeds the electron energy $E$, and the wave equation reads

$$
\psi''=\kappa^2\psi,\qquad \kappa(x)=\sqrt{2m[V(x)-E]} .
$$

Write the decaying solution as $\psi=e^{-\theta}$. Then $\psi''=(\theta'^2-\theta'')\psi$, so

$$
\theta'^2-\theta''=\kappa^2 .
$$

If $\kappa$ changes little over the distance $1/\kappa$, the term $\theta''$ is small and $\theta'\approx\kappa$. For the next correction, put $\theta'=\kappa+\eta$ and keep first-order terms: $2\kappa\eta=\kappa'$, hence $\eta=\kappa'/(2\kappa)$. Integration gives

$$
\psi\propto\kappa^{-1/2}\exp\left(-\int\kappa\,dx\right).
$$

Transmission is a ratio of particle currents and therefore contains the square of the amplitude. This doubles the integral in the exponent:

$$
T\approx e^{-S},\qquad S=2\int\kappa\,dx ,
$$

where the integral runs over the region with $V>E$. A prefactor has been set to 1; its role is examined below.

The mass is constant and $V$ does not depend on it, so it can be taken out of the integral:

$$
S(m)=\sqrt m\;2\int\sqrt{2[V(x)-E]}\,dx .
$$

The limits are fixed by $V=E$ and do not move with the mass. Therefore $S(1.1m)=\sqrt{1.1}\,S(m)$, whatever the shape of the barrier. The ratio of true to predicted transmission is

$$
R=\frac{T(m)}{T(1.1m)}
=\exp\left[S\left(\sqrt{1.1}-1\right)\right].
$$

For $S=12$ the exponent rises to 12.586, an increase of 0.586, and

$$
R=e^{0.586}\approx1.80 .
$$

The predicted transmission is too small by this factor: it is 56 percent of the true value. In numbers, $6.1\times10^{-6}$ has become $3.4\times10^{-6}$.

The estimate can be made without a calculator for the square root. For a fractional mass error $\delta$,

$$
\sqrt{1+\delta}-1\approx\frac{\delta}{2}-\frac{\delta^2}{8}.
$$

The first term gives $12\times0.05=0.6$ and $R\approx1.82$. With the second term the exponent is $12\times(0.05-0.00125)=0.585$, and $R\approx1.80$. The first term also shows why a modest mass error matters. Since $\ln T=-S$ and $S\propto\sqrt m$,

$$
-\frac{d\ln T}{d\ln m}=\frac S2=6 .
$$

A small relative error in the mass is multiplied by six in $\ln T$.

**The prefactor.** A rectangular barrier of height $V$ and width $d$, with the same mass inside and outside, can be solved without the WKB approximation. Let the transmitted wave have $\psi=1$ and $\psi'=ik$ at $x=d$, where $k=\sqrt{2mE}$. Continuing the solution back through the barrier gives

$$
\psi(0)=\cosh\kappa d-\frac{ik}{\kappa}\sinh\kappa d,
$$

$$
\psi'(0)=ik\cosh\kappa d-\kappa\sinh\kappa d .
$$

To the left of the barrier, the incident amplitude is

$$
A=\frac12\left[\psi(0)+\frac{\psi'(0)}{ik}\right]
=\cosh\kappa d+\frac i2\left(\frac{\kappa}{k}-\frac{k}{\kappa}\right)\sinh\kappa d .
$$

Take the squared modulus and use $\cosh^2=1+\sinh^2$. The sinh terms combine through $1+\frac14(a-1/a)^2=\frac14(a+1/a)^2$, with $a=\kappa/k$:

$$
\frac1T=|A|^2=1+\frac14\left(\frac{\kappa}{k}+\frac{k}{\kappa}\right)^2\sinh^2\kappa d
=1+\frac{V^2}{4E(V-E)}\sinh^2\kappa d .
$$

The last form follows from $\kappa^2+k^2=2mV$ and $\kappa^2k^2=4m^2E(V-E)$; the mass cancels. For an opaque barrier $\sinh^2\kappa d\approx e^{2\kappa d}/4$, and so

$$
T\approx\frac{16E(V-E)}{V^2}\,e^{-S}.
$$

The prefactor changes $T$ but drops out of $R$. Wave matching at $S=12$ gives $R=1.796$ and a logarithmic slope of 6.00, in agreement with the estimate. If the barrier is thin, the 1 in $1/T$ is no longer negligible and the exponential formula for $R$ fails.

### (b) Other readings and the required accuracy

If 12 is the exponent obtained with the mass that is too large, the true exponent is $12/\sqrt{1.1}$. The factor becomes

$$
\exp\left[12\left(1-\frac1{\sqrt{1.1}}\right)\right]\approx1.75 .
$$

If instead $\int\kappa\,dx=12$ without the factor 2, then $S=24$ and the factor is about 3.2, the square of 1.80. The convention for the exponent must therefore be stated before its value is used.

A mass ten percent too small makes the prediction too large, by

$$
\exp\left[12\left(1-\sqrt{0.9}\right)\right]\approx1.85 .
$$

This exceeds 1.80 because the square root is concave: a downward step in $m$ changes it more than an equal upward step.

For the accuracy question, require that an overestimate $\delta$ produce a factor of 1.1:

$$
12\left(\sqrt{1+\delta}-1\right)=\ln1.1,
\qquad
\delta=\left(1+\frac{\ln1.1}{12}\right)^2-1 .
$$

This gives $\delta=0.016$. At this exponent the mass must be known to about 1.6 percent for a factor of 1.1 in $T$, provided that the barrier itself is known.

### (c) A silicon carbide contact

**Simplest barrier.** Let the metal occupy $x<0$, and let donors of uniform density $N$ be fully ionized and stripped of electrons over $0<x<W$. The permittivity is $\varepsilon=\varepsilon_r/(4\pi)$ in atomic units. The positive donor charge bends the electron's potential energy upward toward the metal:

$$
V''=\frac N\varepsilon,\qquad V(W)=V'(W)=0 .
$$

Two integrations give $V=N(W-x)^2/(2\varepsilon)$. Setting $V(0)=\phi$, the barrier height, yields

$$
W=\sqrt{\frac{2\varepsilon\phi}{N}},\qquad V=\phi\left(1-\frac xW\right)^2 .
$$

In this first model the Fermi level coincides with the neutral conduction-band edge, and $E=0$ there. Exactly at this edge the outgoing velocity is zero and the true transmission vanishes, so $S$ serves here only as the exponent for electrons just above the edge. The square root in $\kappa$ removes the square in $V$:

$$
S=2\sqrt{2m\phi}\int_0^W\left(1-\frac xW\right)dx
=W\sqrt{2m\phi}.
$$

Inserting $W$ gives

$$
S=2\phi\sqrt{\frac{m\varepsilon}{N}}=\frac{\phi}{E_{00}},
\qquad E_{00}=\frac12\sqrt{\frac{N}{m\varepsilon}} .
$$

The condition $S=12$ requires $E_{00}=1.0/12=0.0833$ eV. With 27.21 eV per atomic unit of energy, this is 0.003062. For $\varepsilon_r=9.7$, $\varepsilon=0.772$, and therefore

$$
N=4m\varepsilon E_{00}^2
=4(0.33)(0.772)(0.003062)^2
=9.55\times10^{-6}
$$

per cubic bohr. One bohr is $0.5292\times10^{-8}$ cm, so $N\approx6.4\times10^{19}\ \mathrm{cm^{-3}}$. The width is $W=4.1$ nm.

In this model $S$ depends on $m/N$. At fixed barrier height, overestimating the mass by ten percent has the same effect on $S$ as dividing the doping by 1.1. Since $S\propto\phi$ at fixed doping, raising the barrier by 4.9 percent, or about 0.05 eV, also has the same effect. One measured transmission cannot distinguish these errors.

**What the simple barrier omits.** At this doping the electrons are degenerate at low temperature, but only moderately so at 300 K. The zero-temperature filling is used here. With $g$ equivalent valleys and density-of-states mass $m_d$ per valley, filling states up to wave number $k_F$ gives

$$
N=\frac{gk_F^3}{3\pi^2},\qquad
\xi=\frac{k_F^2}{2m_d}
=\frac{1}{2m_d}\left(\frac{3\pi^2N}{g}\right)^{2/3}.
$$

For $g=3$ and $m_d=0.40$, the Fermi level lies $\xi=0.07$ eV above the neutral band edge. Keeping the barrier at 1.0 eV above the Fermi level, the band bending becomes $\phi+\xi$. An electron at the Fermi level now leaves the barrier before reaching $W$, which lowers $S$. Full depletion up to $W$ is still assumed, although some electrons remain where the band edge lies below the Fermi level. Including their charge would raise the exponent 10.7 in the table below to about 11.1 at zero temperature, and to about 11.5 with the electron distribution at 300 K.

The metal also attracts the electron through its image charge at distance $2x$. The force is $1/[4\pi\varepsilon(2x)^2]$; integrating it from $x$ to infinity gives the potential energy $-1/(16\pi\varepsilon x)$. This lowers the barrier as well. The static permittivity is used in this term. A fast tunnelling electron may see the optical value of about 6.6 instead, which would change the exponents 10.8 and 9.7 in the table to 10.4 and 9.3.

Deep in the gap, the valence band changes the relation between energy and $\kappa$. A two-band model replaces $\kappa^2=2mq$ by

$$
\kappa^2=2mq\left(1-\frac q{E_g}\right),
$$

where $q$ is the depth below the conduction-band edge and $E_g=3.3$ eV is the gap. This is the indirect gap, so the row is only illustrative: where the in-plane momentum of the valley is conserved, the relevant separation is larger, and a value of 5 eV would give an exponent of 11.4 in place of 11.0. Finally, the tunnelling mass depends on the crystal direction. The value 0.40 used here illustrates a changed mass and does not describe a particular face: on some faces the valleys have different tunnelling masses, and the lighter ones carry most of the current.

The table keeps the doping at $6.4\times10^{19}\ \mathrm{cm^{-3}}$. In each row the tunnelling mass is then raised by ten percent with everything else fixed.

| Barrier description | True $S$ | $R$ |
|---|---:|---:|
| Simple depletion barrier | 12.0 | 1.8 |
| With Fermi energy | 10.7 | 1.7 |
| With image force | 10.8 | 1.7 |
| With both | 9.7 | 1.6 |
| Simple barrier, two-band relation | 11.0 | 1.7 |
| Simple barrier, mass 0.40 | 13.2 | 1.9 |

Within the WKB approximation, the rule for $R$ is the same in every row; what changes is the exponent to which it applies. A value of 12 taken from the simple formula is therefore not a safe input when the other effects are present.

**A fuller barrier with exponent 12.** With both the Fermi energy and the image force included, $S=12$ is restored at the lower doping of $4.5\times10^{19}\ \mathrm{cm^{-3}}$. The depletion layer is then 5.0 nm wide and $\xi=0.056$ eV. The WKB factor is again 1.80.

The effective-mass wave equation was also solved for this barrier. The model metal has mass 1 and a band bottom 8 eV below the Fermi level, and its properties were held fixed. The true-mass transmission is $1.2\times10^{-5}$, twice $e^{-12}$, and the factor is 1.90. It lies 5.6 percent above the WKB factor, so here the prefactor does depend on the semiconductor mass. The size of the shift depends on the model metal: it is about 5 to 6 percent for band depths between 5 and 12 eV. It also depends on the treatment of the image potential, which is here cut off at the metal band bottom near $x=0$ and dropped beyond $W$. Keeping its tail beyond $W$ gives 6.3 percent and a factor of 1.91, while moving the image plane 0.02 to 0.1 nm into the metal gives about 4 to 5 percent. This model ignores the in-plane momentum of the conduction valleys, which in 4H-SiC lie away from the zone centre. On the basal face, matching that momentum takes about 5.3 eV of the kinetic energy in a free-electron metal. With only the remaining 2.7 eV for motion along $x$, the shift is about 3.5 percent.

The size of such a prefactor effect can be illustrated at an abrupt metal interface without the image force. Let $v_L$ be the electron velocity in the metal and $v_s=\kappa/m$ the corresponding quantity just inside the barrier. An incident wave of amplitude 1, a reflected amplitude $B$ and a decaying wave of amplitude $C$ must satisfy continuity of $\psi$ and $\psi'/m$:

$$
1+B=C,\qquad iv_L(1-B)=-v_sC .
$$

With $r=v_s/v_L$, the second condition is $1-B=irC$. Adding the two gives $C=2/(1+ir)$. The WKB amplitude varies as $\kappa^{-1/2}$, so the current that emerges is proportional to $|C|^2v_s$. Dividing by the incident current, proportional to $v_L$, gives the interface factor

$$
P=\frac{4r}{1+r^2},\qquad
\frac{d\ln P}{d\ln r}=\frac{1-r^2}{1+r^2}.
$$

Here $r^2=\phi/(8m)=1.0/(8\times0.33)=0.38$, with energies in eV, and the derivative is 0.45. Since $r\propto m^{-1/2}$, raising $m$ by ten percent changes $\ln P$ by about $-0.45\times\frac12\ln1.1=-0.02$. The interface factor alone would thus raise $R$ by about 2 percent. This has the same sign as the 5.6 percent found for the fuller barrier, but is smaller; the estimate leaves out the image force and other corrections to the WKB approximation, and does not explain the full shift.

**From transmission to conductance.** A contact passes electrons of many energies. For a barrier that depends on $x$ alone, and with transmission depending on the energy $E$ of motion along $x$, summing over transverse motion gives a supply proportional to $k_BT_e\ln[1+e^{(E_F-E)/k_BT_e}]$. Here $T_e$ is the temperature and $E_F$ the Fermi level. A small voltage shifts one Fermi level relative to the other. The derivative of the supply with respect to $E_F$ is the Fermi function $f(E)$, so the zero-bias conductance obeys

$$
G\propto\int T(E)f(E)\,dE .
$$

Let $R(E)$ be the transmission ratio at energy $E$, and let $T_w$ be the transmission with the wrong mass. Then

$$
\frac{G(m)}{G(1.1m)}
=\frac{\int R(E)T_w(E)f(E)\,dE}{\int T_w(E)f(E)\,dE},
$$

which is an average of $R(E)$ over the electrons that carry the current. In the WKB approximation, with $S=12$ at the Fermi level, electrons below that level have $S>12$ and $R>1.80$, and those above it have $S<12$ and $R<1.80$.

For the fuller barrier, with WKB transmission $1/(1+e^S)$ and $\xi$ held at its zero-temperature value, the conductance factor is 1.85 at 30 K, 1.68 at 300 K and 1.45 at 500 K. The electrons are only weakly degenerate at 500 K, but letting $\xi$ fall with temperature, with full depletion still assumed, changes these factors by only about 0.01. The electrons remaining in the depletion tail are not included in these factors. At 30 K the electrons below the Fermi level dominate the average. Heating moves the weight to higher energies, where the barrier is lower and thinner, and the conductance becomes less sensitive to the mass. At room temperature, the mass error makes the predicted contact resistance too large by a factor of about 1.7 with WKB transmission, and about 1.8 when the wave equation is solved for the same barrier and model metal. Only the tunnelling mass is changed here. The sum over transverse motion is itself proportional to the transverse mass; if that mass is also ten percent too large, with $\xi$ held fixed, these factors are divided by 1.1.

**Comparison with real contacts.** The barrier, masses, permittivity and gap are rough values for 4H-SiC. The doping is high, but belongs to the regime of heavily doped ohmic contacts. The surface field in the simple model is $2\phi/W$ per unit charge, or $2(1.0\ \mathrm V)/(4.1\ \mathrm{nm})\approx4.9$ MV/cm, above the rough bulk breakdown field of 3 MV/cm. At zero bias this does not imply avalanche: the band bending of about 1.07 eV is far less than the gap, so crossing the layer cannot supply the energy for an electron-hole pair. The assumption of uniform donor charge is also doubtful. The mean donor spacing is 2.5 nm, while the layer is only 4.1 nm thick, so the barrier must vary from place to place. If the local width falls by ten percent at fixed height, $S=W\sqrt{2m\phi}$ falls from 12 to 10.8. The local transmission rises by $e^{1.2}\approx3.3$, more than the mass error changes it, while $R$ falls to about 1.7. Thin spots carry more than their share of the current, and a single exponent is then an effective description of the contact. The numerical output gives further digits for most of the values quoted.

## Table of computed values

```
true exponent S: 12.0
exponent with 1.1 m: 12.5857
exponent increase: 0.5857
T with true mass, exp(-S): 6.144e-06
T with 1.1 m: 3.421e-06
factor too small: 1.7963
predicted/true transmission: 0.5567
first-order factor: 1.8221
second-order factor: 1.7950
rectangular barrier, wave matching factor: 1.7963
-dlnT/dlnm from wave matching: 5.9999
factor if 12 belongs to 1.1 m: 1.7480
factor if integral kappa dx = 12: 3.2265
factor too large for 0.9 m: 1.8511
mass excess giving factor 1.1: 1.59 percent
SiC barrier: 1.00 eV; gap: 3.30 eV
true and wrong mass: 0.330, 0.363 m_e
relative permittivity: 9.7
DOS mass per valley: 0.40 m_e; valleys: 3
E00: 0.0833 eV
simple barrier doping: 6.449e+19 cm^-3
simple barrier width: 4.077 nm = 40.77 angstrom
simple barrier exponent by quadrature: 12.0000
surface field: 4.91 MV/cm
Fermi energy at this doping: 0.0705 eV
mean donor spacing: 2.49 nm
mass on other face: 0.40 m_e
with Fermi energy: S = 10.69, factor = 1.685
with image force: S = 10.83, factor = 1.697
with both of these: S = 9.70, factor = 1.605
with two-band gap: S = 11.04, factor = 1.714
with other face: S = 13.21, factor = 1.906
doping restoring S = 12: 4.510e+19 cm^-3
its depletion width: 5.009 nm
its Fermi energy: 0.0555 eV
model metal band depth: 8.0 eV, mass 1 m_e
its wave-equation transmission: 1.227e-05
its wave-equation factor: 1.8969
conductance factor at 30 K: 1.850
conductance factor at 300 K: 1.679
conductance factor at 500 K: 1.454
kT at 300 K: 0.0259 eV
```
